# Why stress gradients, not uniform stress, curl a released homogeneous film: verification in Python

```python
"""
Result under test: a homogeneous film with bonded stress s0 + g*z (equal in
both in-plane directions, z from the mid-plane, tension positive) contracts by
s0/M and takes the curvature g/M when released, with M = E/(1-nu).
Uniform stress s0 gives no curvature. For any profile sigma(z) the curvature is
12/(M h^3) times the integral of sigma*z over the thickness h.
E: Young modulus, nu: Poisson ratio, w: upward deflection, curvature: w''.
Tests use E = 1 and h = 1; the worked example uses SI units internally.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

nu = 0.25


def release_block(mean_stress, gradient):
    """Minimize the 3D elastic energy of a free block, cubic displacements."""
    size = np.array([4.0, 3.0, 1.0])
    powers = [(i, j, k) for i in range(4) for j in range(4)
              for k in range(4) if i + j + k <= 3]
    count = len(powers)
    lame = nu / ((1 + nu) * (1 - 2 * nu))
    shear = 1 / (2 * (1 + nu))
    stiffness = np.diag([2 * shear] * 3 + [shear] * 3)
    stiffness[:3, :3] += lame
    points, weights = np.polynomial.legendre.leggauss(4)
    matrix = np.zeros((3 * count, 3 * count))
    load = np.zeros(3 * count)
    samples = []
    for a in range(4):
        for b in range(4):
            for c in range(4):
                r = size / 2 * np.array([points[a], points[b], points[c]])
                weight = weights[a] * weights[b] * weights[c] * size.prod() / 8
                grad = np.zeros((3, count))
                for n, p in enumerate(powers):
                    for d in range(3):
                        if p[d] > 0:
                            q = list(p)
                            q[d] -= 1
                            grad[d, n] = p[d] * np.prod(r ** np.array(q))
                strain = np.zeros((6, 3 * count))
                for d in range(3):
                    strain[d, d * count:(d + 1) * count] = grad[d]
                for row, (d, e) in enumerate([(1, 2), (0, 2), (0, 1)]):
                    strain[3 + row, d * count:(d + 1) * count] = grad[e]
                    strain[3 + row, e * count:(e + 1) * count] = grad[d]
                initial = np.zeros(6)
                initial[:2] = mean_stress + gradient * r[2]
                matrix += weight * strain.T @ stiffness @ strain
                load -= weight * strain.T @ initial
                samples.append((strain, initial))
    # The null space holds only rigid motions, which do not affect the results.
    u = np.linalg.lstsq(matrix, load, rcond=1e-10)[0]
    left = max(np.abs(s0 + stiffness @ (s @ u)).max() for s, s0 in samples)
    curv_x = 2 * u[2 * count + powers.index((2, 0, 0))]
    curv_y = 2 * u[2 * count + powers.index((0, 2, 0))]
    stretch = u[powers.index((1, 0, 0))]
    energy_per_area = 0.5 * load @ u / (size[0] * size[1])
    return stretch, curv_x, curv_y, left, energy_per_area


M_unit = 1 / (1 - nu)
block_results = {}
for s0, g in [(1.0, 0.0), (0.0, 1.0), (0.7, -0.4)]:
    stretch, kx, ky, left, energy = release_block(s0, g)
    block_results[(s0, g)] = (stretch, kx, left)
    assert abs(stretch + s0 / M_unit) < 1e-7
    assert abs(kx - g / M_unit) < 1e-7 and abs(ky - g / M_unit) < 1e-7
    assert left < 1e-7
    assert abs(energy - (s0**2 + g**2 / 12) / M_unit) < 1e-7


def partly_bonded_film(profiles, layers, modulus_slope=0.0):
    """Plane-strain finite elements; the bottom face is fixed for x <= 0.
    Returns curvature far from the root and slope extrapolated to x = 0."""
    bonded, free = 3, 7
    d = 1.0 / layers
    columns = (bonded + free) * layers
    nz, nx = 2 * layers + 1, 2 * columns + 1
    points, weights = np.polynomial.legendre.leggauss(3)

    def shape(s):
        return (np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2]),
                np.array([s - 0.5, -2 * s, s + 0.5]) * 2 / d)

    unit_c = np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                       [0, 0, (1 - 2 * nu) / 2]]) / ((1 + nu) * (1 - 2 * nu))
    rows, cols, vals = [], [], []
    loads = np.zeros((2 * nx * nz, len(profiles)))
    for k in range(layers):
        ke = np.zeros((18, 18))
        fe = np.zeros((18, len(profiles)))
        for sx, wx in zip(points, weights):
            for sz, wz in zip(points, weights):
                z = -0.5 + (k + 0.5 + sz / 2) * d
                fx, dfx = shape(sx)
                fz, dfz = shape(sz)
                gx, gz = np.outer(dfx, fz).ravel(), np.outer(fx, dfz).ravel()
                strain = np.zeros((3, 18))
                strain[0, 0::2] = gx
                strain[1, 1::2] = gz
                strain[2, 0::2] = gz
                strain[2, 1::2] = gx
                weight = wx * wz * d * d / 4
                local_c = unit_c * (1 + 2 * modulus_slope * z)
                ke += weight * strain.T @ local_c @ strain
                for p, profile in enumerate(profiles):
                    fe[:, p] -= weight * strain[0] * profile(z)
        for i in range(columns):
            nodes = np.array([(2 * i + a) * nz + 2 * k + b
                              for a in range(3) for b in range(3)])
            dofs = np.column_stack([2 * nodes, 2 * nodes + 1]).ravel()
            rows.append(np.repeat(dofs, 18))
            cols.append(np.tile(dofs, 18))
            vals.append(ke.ravel())
            loads[dofs] += fe
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(2 * nx * nz, 2 * nx * nz)).tocsc()
    bottom = np.arange(2 * bonded * layers + 1) * nz
    fixed = np.concatenate([2 * bottom, 2 * bottom + 1, 2 * np.arange(nz)])
    active = np.setdiff1d(np.arange(2 * nx * nz), fixed)
    u = np.zeros_like(loads)
    u[active] = splu(matrix[active][:, active]).solve(loads[active])
    x = -bonded + np.arange(nx) * d / 2
    window = (x > 2.5) & (x < 4.5)
    w = u[2 * (np.arange(nx) * nz + layers) + 1]
    fits = [np.polyfit(x[window], w[window, p], 2)
            for p in range(len(profiles))]
    return np.array([2 * f[0] for f in fits]), np.array([f[1] for f in fits])


skin_unit = 0.125
profiles = [lambda z: 1.0, lambda z: z, lambda z: z**2, lambda z: z**3,
            lambda z: float(z > 0.5 - skin_unit)]
curv, tilt = partly_bonded_film(profiles, 16)
curv_coarse, tilt_coarse = partly_bonded_film(profiles, 8)
# Plane strain replaces 1/M by (1 - nu^2)/E.
for p, profile in enumerate(profiles):
    moment = quad(lambda z: profile(z) * z, -0.5, 0.5,
                  points=[0.5 - skin_unit])[0]
    assert abs(curv[p] - 12 * (1 - nu**2) * moment) < 1e-3
skin_law = 6 * (1 - nu**2) * skin_unit * (1 - skin_unit)
assert abs(curv[4] - skin_law) < 1e-3
assert tilt[0] > 0
# The stress singularity at the bond edge slows mesh convergence of the tilt.
assert abs(tilt[0] - tilt_coarse[0]) < 0.05 * abs(tilt[0])
assert abs(tilt[1] - tilt_coarse[1]) < 0.03

slope_test = 0.2
curv_graded, _ = partly_bonded_film([lambda z: 1.0], 8, slope_test)
graded_law = -2 * slope_test * (1 - nu**2) / (1 - slope_test**2 / 3)
assert abs(curv_graded[0] - graded_law) < 1e-3

# Worked example: rough values for a porous organosilicate low-k film.
h, L, b = 500e-9, 50e-6, 5e-6
E = 8e9
stress_bottom, stress_top = 45e6, 55e6
M = E / (1 - nu)
s0 = (stress_top + stress_bottom) / 2
g = (stress_top - stress_bottom) / h
force = s0 * h
moment = g * h**3 / 12
kappa = g / M
tip = kappa * L**2 / 2
energy_mean = s0**2 * h / M
energy_gradient = g**2 * h**3 / (12 * M)

# Sizes of effects left out of the simple model. The root tilt uses the
# plane-strain coefficients, so it is only approximate for a beam this narrow.
root_tilt_mean = tilt[0] * s0 / E
root_tilt_gradient = tilt[1] * g * h / E
tip_tilt = (root_tilt_mean + root_tilt_gradient) * L
a = 0.05
kappa_modulus = -2 * a * s0 / (M * h * (1 - a**2 / 3))
skin, skin_stress = 10e-9, 20e6
kappa_skin = 6 * skin_stress * skin * (h - skin) / (M * h**3)
tip_side = nu * kappa * b * L
tip_arc = (1 - np.cos(kappa * L)) / kappa
density = 1300.0
sag = 12 * density * constants.g * L**4 / (8 * E * h**2)

print("TESTS (E = 1, h = 1)")
print(f"3D block, uniform stress 1: strain {block_results[(1.0, 0.0)][0]:.4f}")
print(f"3D block, uniform: |curvature| {abs(block_results[(1.0, 0.0)][1]):.1e}")
print(f"3D block, gradient 1: curvature {block_results[(0.0, 1.0)][1]:.4f}")
print(f"3D block, gradient: largest stress left "
      f"{block_results[(0.0, 1.0)][2]:.1e}")
names = ["uniform", "linear z", "even z^2", "cubic z^3", "top skin"]
for name, value in zip(names, curv):
    print(f"strip curvature, {name}: {value:.5f}")
print(f"strip, uniform stress, modulus +-20%: {curv_graded[0]:.5f}")
print(f"root tilt / (s0/E): {tilt[0]:.3f} (coarse mesh {tilt_coarse[0]:.3f})")
print(f"root tilt / (g h/E): {tilt[1]:.3f} (coarse mesh {tilt_coarse[1]:.3f})")
print("EXAMPLE INPUTS")
print(f"thickness {h*1e9:.0f} nm, length {L*1e6:.0f} um, width {b*1e6:.0f} um")
print(f"E {E/1e9:.1f} GPa, Poisson ratio {nu:.2f}")
print(f"stress: bottom {stress_bottom/1e6:.0f} MPa, top {stress_top/1e6:.0f} MPa")
print("EXAMPLE RESULTS")
print(f"biaxial modulus M: {M/1e9:.3f} GPa")
print(f"mean stress: {s0/1e6:.1f} MPa")
print(f"stress gradient: {g/1e12:.1f} MPa/um")
print(f"force per width: {force:.2f} N/m")
print(f"moment per width: {moment*1e6:.4f} uN m/m")
print(f"bending stiffness M h^3/12: {M*h**3/12*1e12:.2f} pN m")
print(f"contraction strain s0/M: {100*s0/M:.4f} %")
print(f"shortening of the length: {s0/M*L*1e9:.1f} nm")
print(f"curvature: {kappa/1e3:.4f} 1/mm")
print(f"radius: {1e3/kappa:.4f} mm")
print(f"tip height from curl: {tip*1e6:.4f} um")
print(f"released energy, mean part: {energy_mean:.5f} J/m2")
print(f"released energy, gradient part: {energy_gradient:.6f} J/m2")
print("EFFECTS LEFT OUT")
print(f"root tilt from mean stress: {root_tilt_mean*1e3:.3f} mrad")
print(f"root tilt from gradient: {root_tilt_gradient*1e3:.3f} mrad")
print(f"tip height from tilt: {tip_tilt*1e6:.3f} um = {100*tip_tilt/tip:.1f} %")
print(f"assumed modulus variation: +-{100*a:.0f} %, stiffer on top")
print(f"its curvature: {kappa_modulus/1e3:.4f} 1/mm = "
      f"{100*kappa_modulus/kappa:.1f} %")
print(f"assumed top skin: {skin*1e9:.0f} nm, extra {skin_stress/1e6:.0f} MPa")
print(f"its curvature: {kappa_skin/1e3:.4f} 1/mm = {100*kappa_skin/kappa:.1f} %")
print(f"side restraint at root, loose upper estimate of tip rise: {tip_side*1e6:.3f} um = "
      f"{100*tip_side/tip:.1f} %")
print(f"cap-shape parameter kappa b^2/h: {kappa*b**2/h:.4f}")
print(f"curvature if held to a cylinder: {(1+nu)*kappa/1e3:.4f} 1/mm")
print(f"end rotation kappa L: {kappa*L:.5f} rad")
print(f"tip height on circular arc (L, h as bonded): {tip_arc*1e6:.4f} um")
print(f"sag under weight (density {density:.0f} kg/m3): {sag*1e9:.4f} nm")
print("all good")
```

Printed output:

```
TESTS (E = 1, h = 1)
3D block, uniform stress 1: strain -0.7500
3D block, uniform: |curvature| 9.1e-16
3D block, gradient 1: curvature 0.7500
3D block, gradient: largest stress left 4.3e-15
strip curvature, uniform: -0.00000
strip curvature, linear z: 0.93750
strip curvature, even z^2: -0.00000
strip curvature, cubic z^3: 0.14063
strip curvature, top skin: 0.61523
strip, uniform stress, modulus +-20%: -0.38007
root tilt / (s0/E): 1.379 (coarse mesh 1.383)
root tilt / (g h/E): 0.390 (coarse mesh 0.384)
EXAMPLE INPUTS
thickness 500 nm, length 50 um, width 5 um
E 8.0 GPa, Poisson ratio 0.25
stress: bottom 45 MPa, top 55 MPa
EXAMPLE RESULTS
biaxial modulus M: 10.667 GPa
mean stress: 50.0 MPa
stress gradient: 20.0 MPa/um
force per width: 25.00 N/m
moment per width: 0.2083 uN m/m
bending stiffness M h^3/12: 111.11 pN m
contraction strain s0/M: 0.4688 %
shortening of the length: 234.4 nm
curvature: 1.8750 1/mm
radius: 0.5333 mm
tip height from curl: 2.3438 um
released energy, mean part: 0.11719 J/m2
released energy, gradient part: 0.000391 J/m2
EFFECTS LEFT OUT
root tilt from mean stress: 8.620 mrad
root tilt from gradient: 0.487 mrad
tip height from tilt: 0.455 um = 19.4 %
assumed modulus variation: +-5 %, stiffer on top
its curvature: -0.9383 1/mm = -50.0 %
assumed top skin: 10 nm, extra 20 MPa
its curvature: 0.4410 1/mm = 23.5 %
side restraint at root, loose upper estimate of tip rise: 0.117 um = 5.0 %
cap-shape parameter kappa b^2/h: 0.0938
curvature if held to a cylinder: 2.3438 1/mm
end rotation kappa L: 0.09375 rad
tip height on circular arc (L, h as bonded): 2.3420 um
sag under weight (density 1300 kg/m3): 0.0598 nm
all good
```
